\section*{Lowest Level of a Square Hard-Wall Wire Compared with a Film}

\section{Problem}

An electron with effective mass $m$ moves in a straight semiconductor wire along $x$. Its cross-section is a square, $0<y<a$ and $0<z<a$, bounded by infinitely high walls. A film of the same material fills $0<z<a$ between two such walls and extends without limit along $x$ and $y$. In both structures the band is parabolic, the mass is the same in all directions, and the potential inside is constant. Energies are measured from the bulk band edge, which is the value of that constant potential.

The confinement energy is the height of the lowest subband edge above the bulk band edge. A subband edge is the energy of a transverse state without any kinetic energy of free motion: along $x$ in the wire, along $x$ and $y$ in the film.

\begin{enumerate}
\item Find the confinement energy $E_{\mathrm f}$ of the film.
\item Find the first transverse level $E_{\mathrm w}$ of the wire, and show that no lower level exists.
\item Compare the two energies, and say where the difference comes from. Which film thickness would give the same confinement energy as the wire?
\item Evaluate the results for the round model parameters $m=0.2\,m_0$ and $a=5$~nm, where $m_0$ is the free-electron mass. Use $\hbar^2/(2m_0)=38.10$~meV\,nm$^2$.
\item Compare the distance from the first to the second subband edge in the two structures.
\end{enumerate}

\section{Hints}

\begin{enumerate}
\item Write the film state as a plane wave in the plane of the film times a function $f(z)$. What do the walls require of $f$?
\item In the wire, try a product of two functions of the kind found for the film. Check which quantum numbers leave a wave function that is not zero everywhere.
\item A successful trial product does not prove that all levels have been found. To settle this, take an arbitrary solution $\psi(y,z)$, multiply the Schr\"odinger equation by $\sin(p\pi y/a)$ and integrate over $y$. What equation remains in $z$?
\item To see where the energy comes from, calculate the mean kinetic energy of motion along $y$ and along $z$ separately.
\end{enumerate}

\section{Solution}

\subsection{The film}

The film looks the same at every point of its plane, so its states can be written as $e^{i(k_xx+k_yy)}f(z)$. The second derivatives along $x$ and $y$ give the factors $-k_x^2$ and $-k_y^2$, and the total energy is
\begin{equation}
E_{\mathrm{tot}}=E+\frac{\hbar^2(k_x^2+k_y^2)}{2m}.
\end{equation}
The second term is never negative and vanishes at $k_x=k_y=0$. The subband edge is therefore the energy $E$ of the remaining problem
\begin{equation}
-\frac{\hbar^2}{2m}f''(z)=E f(z),\qquad f(0)=f(a)=0.
\label{eq:film}
\end{equation}

First, $E$ must be positive. Multiply (\ref{eq:film}) by $f$, taken real, and integrate by parts. The boundary term $ff'$ vanishes at both walls, which leaves
\begin{equation}
E\int_0^a f^2\,dz=\frac{\hbar^2}{2m}\int_0^a (f')^2\,dz .
\end{equation}
The right-hand side could vanish only for constant $f$, and a constant that is zero at the walls is zero everywhere. Hence $E>0$, and we may set $E=\hbar^2k^2/(2m)$ with $k>0$. Equation (\ref{eq:film}) becomes $f''=-k^2f$, with the general solution
\begin{equation}
f(z)=A\sin kz+B\cos kz .
\end{equation}
The wall at $z=0$ gives $B=0$. The wall at $z=a$ gives $A\sin ka=0$. Since $A=0$ would leave no state, $ka=n\pi$ with $n=1,2,3,\dots$, and
\begin{equation}
E_n=\frac{\hbar^2}{2m}\left(\frac{n\pi}{a}\right)^2=n^2E_{\mathrm f},
\qquad
E_{\mathrm f}=\frac{\hbar^2\pi^2}{2ma^2}.
\label{eq:Ef}
\end{equation}
The lowest edge has $n=1$, so $E_{\mathrm f}$ is the confinement energy of the film. One half-wave fits between the walls.

\subsection{The wire}

Along the wire the motion is free, and the same argument sets $k_x=0$ at a subband edge. The transverse problem is
\begin{equation}
-\frac{\hbar^2}{2m}\left(\frac{\partial^2\psi}{\partial y^2}+\frac{\partial^2\psi}{\partial z^2}\right)=E\psi,
\qquad \psi=0\ \text{on all four walls}.
\label{eq:wire}
\end{equation}
Try the product
\begin{equation}
\psi_{pq}(y,z)=\frac{2}{a}\sin\frac{p\pi y}{a}\,\sin\frac{q\pi z}{a},
\qquad p,q=1,2,3,\dots
\label{eq:product}
\end{equation}
It vanishes on all four walls. Each second derivative returns the function itself with a factor:
\begin{equation}
\frac{\partial^2\psi_{pq}}{\partial y^2}=-\frac{p^2\pi^2}{a^2}\psi_{pq},\qquad
\frac{\partial^2\psi_{pq}}{\partial z^2}=-\frac{q^2\pi^2}{a^2}\psi_{pq}.
\end{equation}
The two minus signs cancel the one in front of (\ref{eq:wire}), so the equation is satisfied with
\begin{equation}
E_{pq}=\frac{\hbar^2\pi^2}{2ma^2}(p^2+q^2)=(p^2+q^2)E_{\mathrm f}.
\label{eq:Epq}
\end{equation}
The prefactor $2/a$ normalizes the state. Since $\sin^2u=(1-\cos 2u)/2$ and the cosine integrates to zero over the side, each squared sine contributes $a/2$, and $(2/a)^2(a/2)(a/2)=1$.

\subsection{No level is missing}

Let $\psi$ be any solution of (\ref{eq:wire}), not assumed to be a product. Define its sine coefficients along $y$,
\begin{equation}
c_p(z)=\int_0^a \psi(y,z)\,\sin\frac{p\pi y}{a}\,dy .
\end{equation}
Multiply (\ref{eq:wire}) by $\sin(p\pi y/a)$ and integrate over $y$. In the first term, two integrations by parts give
\begin{align}
\int_0^a\frac{\partial^2\psi}{\partial y^2}\sin\frac{p\pi y}{a}\,dy
&=\left[\frac{\partial\psi}{\partial y}\sin\frac{p\pi y}{a}
-\frac{p\pi}{a}\,\psi\cos\frac{p\pi y}{a}\right]_{y=0}^{y=a}
-\frac{p^2\pi^2}{a^2}c_p(z)\nonumber\\
&=-\frac{p^2\pi^2}{a^2}c_p(z).
\end{align}
In the bracket the first part vanishes because the sine is zero at both ends, the second because $\psi$ is zero there. The second term of (\ref{eq:wire}) becomes $c_p''(z)$. Moving the $p^2$ term to the right leaves
\begin{equation}
-\frac{\hbar^2}{2m}c_p''(z)=\left(E-p^2E_{\mathrm f}\right)c_p(z),
\qquad c_p(0)=c_p(a)=0 .
\label{eq:cp}
\end{equation}
This is the film problem (\ref{eq:film}) with $E-p^2E_{\mathrm f}$ in place of $E$. It has a nonzero solution only if $E-p^2E_{\mathrm f}=q^2E_{\mathrm f}$ with $q=1,2,3,\dots$

By Fourier's theorem, a function of $y$ that vanishes at both walls is the sum of its sine series. If every $c_p$ were zero, $\psi$ would be zero as well. At least one $c_p$ is therefore nonzero, and $E$ must have the form (\ref{eq:Epq}).

Neither quantum number can be zero, since a sine with index zero vanishes everywhere. The smallest sum $p^2+q^2$ is thus $1+1=2$, and
\begin{equation}
E_{\mathrm w}=E_{11}=\frac{\hbar^2\pi^2}{ma^2}.
\label{eq:Ew}
\end{equation}

\subsection{Comparison}

Dividing (\ref{eq:Ew}) by (\ref{eq:Ef}) gives
\begin{equation}
\frac{E_{\mathrm w}}{E_{\mathrm f}}
=\frac{\hbar^2\pi^2}{ma^2}\cdot\frac{2ma^2}{\hbar^2\pi^2}=2 .
\label{eq:ratio}
\end{equation}
The square wire has twice the confinement energy of the film, whatever the values of $m$ and $a$.

The origin of the factor is seen from the mean kinetic energy along $y$ in the lowest state. An integration by parts, with $\psi_{11}=0$ at the walls, turns the second derivative into a squared first derivative:
\begin{align}
\langle T_y\rangle
&=\frac{\hbar^2}{2m}\int_0^a\!\!\int_0^a\left(\frac{\partial\psi_{11}}{\partial y}\right)^2dy\,dz\nonumber\\
&=\frac{\hbar^2}{2m}\,\frac{4}{a^2}\,\frac{\pi^2}{a^2}
\int_0^a\cos^2\frac{\pi y}{a}\,dy\int_0^a\sin^2\frac{\pi z}{a}\,dz
=\frac{\hbar^2}{2m}\,\frac{4}{a^2}\,\frac{\pi^2}{a^2}\,\frac a2\,\frac a2
=E_{\mathrm f}.
\end{align}
By symmetry $\langle T_z\rangle=E_{\mathrm f}$ too. In the film an electron at the subband edge has no kinetic energy along $y$. The side walls of the wire forbid this: the wave must bend to zero at both of them, and this costs another $E_{\mathrm f}$.

A film of thickness $t$ matches the wire if
\begin{equation}
\frac{\hbar^2\pi^2}{2mt^2}=\frac{\hbar^2\pi^2}{ma^2}
\quad\Longrightarrow\quad t^2=\frac{a^2}{2},
\quad t=\frac{a}{\sqrt2}.
\end{equation}

\subsection{Numbers}

With $m=0.2\,m_0$, the factor $\hbar^2/(2m)$ is $\hbar^2/(2m_0)$ divided by $0.2$. Hence
\begin{align}
E_{\mathrm f}&=\frac{38.10\ \text{meV\,nm}^2\times\pi^2}{0.2\times(5\ \text{nm})^2}=75.2\ \text{meV},\\
E_{\mathrm w}&=2\times75.2\ \text{meV}=150.4\ \text{meV}=0.1504\ \text{eV}.
\end{align}
The film that matches the wire is $5\ \text{nm}/\sqrt2=3.54$~nm thick.

These values were tested by diagonalizing a finite-difference Hamiltonian on the square section, which does not assume a product state. The levels from two grids, one twice as fine as the other, were combined so that the leading error, proportional to the squared grid spacing, cancels. The result reproduces $E_{\mathrm w}$ within a relative tolerance of $10^{-6}$. When the two side walls are replaced by periodic edges, the same calculation returns $E_{\mathrm f}$ within the same tolerance. The values are listed in the numerical output.

The ratio does not depend on $a$, but the difference does. It equals $E_{\mathrm w}-E_{\mathrm f}=E_{\mathrm f}$, here 75.2~meV, and grows as $1/a^2$: halving the side makes it four times as large. In a thick structure the side walls matter little on an absolute scale, although the ratio is still two.

\subsection{The second subband edge}

In the film the second edge is $E_2=4E_{\mathrm f}=300.8$~meV. In the wire the next smallest value of $p^2+q^2$ is $1+4=5$, so the second level is $5E_{\mathrm f}=376.0$~meV. It belongs to two independent states, $(p,q)=(1,2)$ and $(2,1)$. The distances from the first edge are
\begin{align}
\text{film:}\quad &4E_{\mathrm f}-E_{\mathrm f}=3E_{\mathrm f}=225.6\ \text{meV},\\
\text{wire:}\quad &5E_{\mathrm f}-2E_{\mathrm f}=3E_{\mathrm f}=225.6\ \text{meV}.
\end{align}
They agree because the step is the same in both cases: one quantum number goes from 1 to 2 while everything else stays as it was. The side walls raise the first edge but leave this distance unchanged.

\subsection{When the factor of two fails}

Three assumptions carry the result (\ref{eq:ratio}).

\emph{Hard walls.} With a finite barrier of height $V$ the wave enters the surroundings. The potential of the wire is then $V$ everywhere outside the square. It is not a sum of a function of $y$ and a function of $z$, because such a sum of two wells would give $2V$ in the corner regions. The wire no longer splits into two film problems, and nothing in the derivation fixes the ratio at two.

\emph{Parabolic band.} The walls fix the wave numbers, and the band turns them into energy. The squared transverse wave number is $\pi^2/a^2$ in the film and $2\pi^2/a^2$ in the wire. Twice the squared wave number means twice the energy if $E$ is proportional to $k^2$. In a nonparabolic band this proportionality is lost. The ratio then need not be two, and in general it depends on $a$.

\emph{Constant potential inside.} A gate voltage or a charge in the structure adds a potential that varies over the section. It shifts the levels of film and wire by amounts that need not be in the ratio two.

The derivation also uses the square shape and the equal masses. The two variations show what happens when one of these conditions is dropped and the other is kept.

\section{Variation 1: a rectangular wire}

\emph{The wire keeps its thickness $a$ along $z$ but has width $w$ along $y$. Find the first level, and show how the film is recovered.}

The sine along $y$ must now vanish at $y=w$, so $p\pi/a$ is replaced by $p\pi/w$. The steps that led to (\ref{eq:cp}) are otherwise unchanged, and
\begin{equation}
E_{pq}=\frac{\hbar^2\pi^2}{2m}\left(\frac{p^2}{w^2}+\frac{q^2}{a^2}\right)
=E_{\mathrm f}\left(q^2+p^2\frac{a^2}{w^2}\right),
\qquad
E_{11}=E_{\mathrm f}\left(1+\frac{a^2}{w^2}\right).
\end{equation}
For $w=a$ this is $2E_{\mathrm f}$, and for $w\to\infty$ it tends to $E_{\mathrm f}$. The approach is quadratic in $a/w$. With $w=15$~nm and $a=5$~nm,
\begin{equation}
E_{11}=75.2\ \text{meV}\times\left(1+\tfrac19\right)=83.6\ \text{meV}.
\end{equation}
A fin three times as wide as it is thick thus lies 11\% above the film in this model.

The second level behaves differently. For $w>a$ the cheapest step is $p=1\to2$, which costs $3E_{\mathrm f}\,a^2/w^2$ and shrinks to zero as $w$ grows. The levels with $q=1$ and different $p$ then crowd together and become the free motion along $y$ in the lowest subband of the film. The distance $3E_{\mathrm f}$ survives as the step $q=1\to2$.

\section{Variation 2: unequal masses}

\emph{The section is again square, but the masses along $y$ and $z$ are $m_y$ and $m_z$, with the principal axes of the mass tensor parallel to the walls. The film is confined along $z$. Find the ratio of the confinement energies.}

Each second derivative now carries its own mass:
\begin{equation}
-\frac{\hbar^2}{2}\left(\frac{1}{m_y}\frac{\partial^2\psi}{\partial y^2}
+\frac{1}{m_z}\frac{\partial^2\psi}{\partial z^2}\right)=E\psi .
\end{equation}
The products (\ref{eq:product}) still solve it, and $p=q=1$ is again lowest. The film involves $m_z$ alone, so
\begin{equation}
E_{\mathrm w}=\frac{\hbar^2\pi^2}{2a^2}\left(\frac1{m_y}+\frac1{m_z}\right),
\qquad
E_{\mathrm f}=\frac{\hbar^2\pi^2}{2m_za^2},
\qquad
\frac{E_{\mathrm w}}{E_{\mathrm f}}=1+\frac{m_z}{m_y}.
\end{equation}
For $m_y=0.2\,m_0$, $m_z=0.8\,m_0$ and $a=5$~nm, the film has $E_{\mathrm f}=18.8$~meV and the ratio is $1+4=5$. The wire therefore has $E_{\mathrm w}=94.0$~meV. The motion along $y$ supplies the share
\begin{equation}
\frac{1/m_y}{1/m_y+1/m_z}=\frac{m_z}{m_y+m_z}=0.8
\end{equation}
of this energy. The film confines the heavy direction, which is cheap. The side walls of the wire then confine the light direction, which is expensive. If the film confined the light direction instead, the two masses would change places in the ratio, which would then lie between one and two.

If the principal axes are tilted against the walls within the section, the kinetic energy contains a mixed derivative $\partial^2/\partial y\,\partial z$. Acting on a product of sines it gives a product of cosines, so (\ref{eq:product}) is no longer a solution and the simple ratio does not apply.

\section*{Numbers as computed}
\begin{verbatim}
hbar^2/(2 m0): 38.100 meV nm^2
side of wire and thickness of film: 5.0 nm
effective mass: 0.2 m0
film, first level, formula: 75.21 meV
film, first level, diagonalization: 75.21 meV
wire, first level, formula: 150.41 meV
wire, first level, diagonalization: 150.41 meV
wire, first level, converted: 0.1504 eV
ratio wire/film, diagonalization: 2.00000 (no unit)
extra energy of wire over film: 75.21 meV
share of wire energy from y: 0.5000 (no unit)
film, second level: 300.82 meV
wire, second level: 376.03 meV
first-to-second distance, film, diagonalization: 225.62 meV
first-to-second distance, wire, diagonalization: 225.62 meV
film thickness matching the wire: 3.536 nm
rectangular wire, width: 15.0 nm
rectangular wire, first level: 83.56 meV
rectangular wire/film ratio: 1.1111 (no unit)
unequal masses, m_y: 0.2 m0
unequal masses, m_z: 0.8 m0
unequal masses, film confined along z: 18.80 meV
unequal masses, wire: 94.01 meV
unequal masses, ratio wire/film, diagonalization: 5.0000 (no unit)
unequal masses, share of wire energy from y: 0.8000 (no unit)
\end{verbatim}
